# Stiffness of a solid-on-solid step from independent kinks: a program that tests the result

```python
"""
Stiffness of a solid-on-solid (SOS) step.
Result under test:  S = stiffness*a/(kT) = (1-q)^2/(2q) = cosh(eps/kT) - 1
  q    = exp(-eps/kT), Boltzmann weight of a unit kink of energy eps
  n    = integer displacement between neighbouring columns, weight q^|n|
  a    = atomic spacing along and across the step (square lattice)
  stiffness = beta + d2(beta)/d(theta)2, beta = step free energy per length
Lengths in units of a and energies in units of kT unless a unit is given.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

n = np.arange(-400, 401)


def stiffness_formula(q):
    return (1 - q)**2 / (2*q)


def variance_from_weights(weights):
    return np.sum(n**2 * weights) / np.sum(weights)


def tilted_moments(h, q):
    """log of the column sum, mean and variance of n in a tilting field h"""
    w = np.exp(h*n + np.log(q)*np.abs(n))
    z = w.sum()
    mean = np.sum(n*w) / z
    return np.log(z), mean, np.sum((n - mean)**2 * w) / z


def field_for_slope(u, q):
    limit = -0.95*np.log(q)
    return brentq(lambda h: tilted_moments(h, q)[1] - u, -limit, limit,
                  xtol=1e-14)


def line_tension(theta, q):
    """step free energy per true length, with straight-edge energy eps"""
    u = np.tan(theta)
    h = field_for_slope(u, q)
    f = -np.log(q) + h*u - tilted_moments(h, q)[0]
    return np.cos(theta) * f


def stiffness_by_angle(theta, q, d=2e-3):
    b0 = line_tension(theta, q)
    bp = line_tension(theta + d, q)
    bm = line_tension(theta - d, q)
    return b0 + (bp - 2*b0 + bm) / d**2


def stiffness_tilted(theta, q):
    h = field_for_slope(np.tan(theta), q)
    up, down = q*np.exp(h), q*np.exp(-h)
    kappa2 = up/(1 - up)**2 + down/(1 - down)**2
    return 1 / (kappa2 * np.cos(theta)**3)


def stiffness_by_end_displacement(q, columns, m=10):
    """curvature of -log(partition sum) at fixed end displacement m"""
    size = 4096
    r = np.arange(size)
    kernel = q ** np.minimum(r, size - r).astype(float)
    k = np.fft.fft(kernel).real
    p = np.fft.ifft((k / k[0])**columns).real
    return -2*columns*np.log(p[m]/p[0]) / m**2


def midpoint_variance(q, columns, half_window):
    """step pinned at both ends; positions limited to +-half_window"""
    x = np.arange(-half_window, half_window + 1)
    transfer = q ** np.abs(x[:, None] - x[None, :]).astype(float)
    v = (x == 0).astype(float)
    for _ in range(columns // 2):
        v = transfer @ v
        v /= v.max()
    return np.sum(x**2 * v**2) / np.sum(v**2)


def stiffness_with_overhangs(q, width):
    """All occupations of a ring of sites across the step are kept.
    A sign twist in the ring forces an odd number of edges, so one step
    always exists.  Each unlike neighbour pair costs eps.  The largest
    eigenvalue at each momentum k gives the spectrum of the step, and the
    curvature of -log(eigenvalue) at k=0 is its variance per column."""
    s = np.array(list(itertools.product([1, -1], repeat=width)))
    index = {tuple(row): i for i, row in enumerate(s)}
    shifted = np.hstack([s[:, 1:], -s[:, :1]])
    edges = np.sum(s != shifted, axis=1)
    differing = (width - s @ s.T) / 2
    root = q ** (edges / 2)
    t = root[:, None] * q**differing * root[None, :]
    dim = len(s)
    shift = np.zeros((dim, dim))
    for i, row in enumerate(shifted):
        shift[index[tuple(row)], i] = 1
    assert np.allclose(shift @ t, t @ shift, atol=1e-13)
    order = 2*width
    powers = [np.eye(dim)]
    for _ in range(order - 1):
        powers.append(shift @ powers[-1])
    g = np.zeros(order)
    for j in range(order):
        proj = sum(np.exp(-2j*np.pi*j*m/order) * powers[m]
                   for m in range(order)) / order
        block = proj @ t
        block = (block + block.conj().T) / 2
        g[j] = -np.log(np.linalg.eigvalsh(block)[-1])
    coeff = np.fft.fft(g).real / order
    harmonic = np.fft.fftfreq(order) * order
    return 1 / (-np.sum(harmonic**2 * coeff))


# Worked example: rough typical values for steps on copper (001)
eps = 0.13            # unit-kink energy, eV
a = 0.256             # atomic spacing, nm
T = 600.0             # anneal temperature, K
columns = 400         # pinned segment, in columns
terrace = 10.0        # distance to each neighbouring step, nm
kB = const.k / const.e
kT = kB * T
q = np.exp(-eps / kT)
S = stiffness_formula(q)
stiff = S * kT / a
L = columns * a

# Column statistics from explicit sums
for qt in (0.01, q, 0.3, 0.6):
    w = qt ** np.abs(n).astype(float)
    assert np.isclose(w.sum(), (1 + qt)/(1 - qt), rtol=1e-11)
    assert np.isclose(1/variance_from_weights(w), stiffness_formula(qt),
                      rtol=1e-10)
    assert np.isclose(1 - 1/w.sum(), 2*qt/(1 + qt), rtol=1e-10)
    assert np.isclose(stiffness_formula(qt), np.cosh(np.log(qt)) - 1,
                      rtol=1e-11)

# Limits of rare kinks and of kink energy far below kT
assert abs(stiffness_formula(1e-4) * 2e-4 - 1) < 3e-4
assert abs(stiffness_formula(np.exp(-0.02)) / (0.02**2/2) - 1) < 1e-4

# Free energy at fixed end displacement; 1/N error removed by extrapolation
for qt in (q, 0.3):
    s_ends = (2*stiffness_by_end_displacement(qt, 4000)
              - stiffness_by_end_displacement(qt, 2000))
    assert abs(s_ends/stiffness_formula(qt) - 1) < 1e-3
    if qt == q:
        S_ends = s_ends

# Angular definition; tolerance covers the finite-difference error
S_angle = stiffness_by_angle(0.0, q)
assert abs(S_angle/S - 1) < 2e-4
assert abs(stiffness_by_angle(0.0, 0.3)/stiffness_formula(0.3) - 1) < 2e-4
for theta, qt in ((0.3, 0.3), (np.radians(5), q)):
    assert abs(stiffness_by_angle(theta, qt)
               / stiffness_tilted(theta, qt) - 1) < 2e-4

# Pinned lattice step against the continuum result L kT/(4 stiffness)
var_lattice = midpoint_variance(q, columns, 150)
var_continuum = L * kT / (4*stiff) / a**2
dev = var_lattice/var_continuum - 1
dev_long = midpoint_variance(q, 4*columns, 150)/(4*var_continuum) - 1
assert abs(dev) < 0.03
assert 3.5 < dev/dev_long < 4.5

# Neglected: different cost for further units of a multiple kink
extra = 0.05          # trial extra energy per further unit, eV
r = np.exp(-(eps + extra)/kT)
size_n = np.abs(n).astype(float)
w_multi = np.where(n == 0, 1.0, q * r**np.maximum(size_n - 1, 0))
S_multi = 1 / variance_from_weights(w_multi)
S_multi_formula = (1 + 2*q/(1 - r)) * (1 - r)**3 / (2*q*(1 + r))
assert np.isclose(S_multi, S_multi_formula, rtol=1e-10)

# Neglected: overhangs and islands
S_over = stiffness_with_overhangs(q, 8)
assert abs(S_over/stiffness_with_overhangs(q, 7) - 1) < 2e-4
shift_04 = stiffness_with_overhangs(0.04, 8)/stiffness_formula(0.04) - 1
shift_02 = stiffness_with_overhangs(0.02, 8)/stiffness_formula(0.02) - 1
assert 7.5 < shift_04/shift_02 < 9.0
assert abs(S_over/S - 1) < 0.02

# Neglected: neighbouring steps, as hard walls at half the terrace width
wall = int(terrace/2/a)
var_caged = midpoint_variance(q, columns, wall)
assert var_caged < var_lattice

# Neglected: elastic repulsion A/w^2 per length from both neighbours
A = 0.001             # rough trial strength, eV nm


def repulsion(x):
    return A/(terrace + x)**2 + A/(terrace - x)**2


dx = 0.01*terrace
curv_numeric = (repulsion(dx) - 2*repulsion(0) + repulsion(-dx))/dx**2
curv = 12*A/terrace**4
assert abs(curv_numeric/curv - 1) < 1e-3
line_mode = stiff * (np.pi/L)**2


def percent(new, old):
    return 100*(new/old - 1)


print(f"kink energy eps = {eps:.3f} eV")
print(f"atomic spacing a = {a:.3f} nm")
print(f"temperature T = {T:.0f} K")
print(f"thermal energy kT = {kT:.5f} eV")
print(f"eps/kT = {eps/kT:.4f} (no unit)")
print(f"kink weight q = {q:.5f} (no unit)")
print(f"column sum z = {(1+q)/(1-q):.5f} (no unit)")
print(f"fraction of kinked columns = {2*q/(1+q):.4f} (no unit)")
print(f"variance <n^2> = {1/S:.5f} (no unit)")
print(f"S from formula = {S:.4f} (no unit)")
print(f"S from end-displacement free energy = {S_ends:.4f} (no unit)")
print(f"S from beta + beta'' = {S_angle:.4f} (no unit)")
print(f"stiffness = {stiff:.4f} eV/nm")
print(f"stiffness = {stiff*const.e/1e-9*1e12:.1f} pN")
for temp in (400.0, 800.0):
    qt = np.exp(-eps/(kB*temp))
    print(f"stiffness at {temp:.0f} K = "
          f"{stiffness_formula(qt)*kB*temp/a:.4f} eV/nm")
print(f"pinned segment = {columns} columns")
print(f"pinned length L = {L:.1f} nm")
print(f"midpoint rms, continuum = {a*np.sqrt(var_continuum):.4f} nm")
print(f"midpoint rms, lattice = {a*np.sqrt(var_lattice):.4f} nm")
print(f"lattice change of midpoint variance = {100*dev:.3f} %")
print(f"same for a segment 4 times longer = {100*dev_long:.3f} %")
print("Neglected effects:")
for de in (-0.02, 0.02):
    qe = np.exp(-(eps + de)/kT)
    print(f"stiffness change, eps shifted by {de:+.2f} eV = "
          f"{percent(stiffness_formula(qe), S):+.1f} %")
print(f"extra cost per further kink unit = {extra:.2f} eV")
print(f"stiffness change from that cost = {percent(S_multi, S):+.1f} %")
S_tilt = stiffness_tilted(np.radians(5), q)
print(f"stiffness change at 5 degree tilt = {percent(S_tilt, S):+.1f} %")
print(f"S with overhangs and islands = {S_over:.4f} (no unit)")
print(f"stiffness change from them = {percent(S_over, S):+.3f} %")
print(f"same change at q = 0.04: {100*shift_04:+.5f} %")
print(f"same change at q = 0.02: {100*shift_02:+.5f} %")
print(f"distance to neighbouring steps = {terrace:.1f} nm")
print(f"hard walls at +- {wall} spacings")
print(f"midpoint variance change from walls = "
      f"{percent(var_caged, var_lattice):+.3f} %")
print(f"elastic repulsion strength A = {A:.4f} eV nm")
print(f"repulsion curvature = {curv:.3e} eV/nm^3")
print(f"line stiffness of longest mode = {line_mode:.3e} eV/nm^3")
print(f"ratio repulsion/line = {100*curv/line_mode:.3f} %")
print("ALL CHECKS PASSED")
```

Running it gives:

```
kink energy eps = 0.130 eV
atomic spacing a = 0.256 nm
temperature T = 600 K
thermal energy kT = 0.05170 eV
eps/kT = 2.5143 (no unit)
kink weight q = 0.08092 (no unit)
column sum z = 1.17609 (no unit)
fraction of kinked columns = 0.1497 (no unit)
variance <n^2> = 0.19159 (no unit)
S from formula = 5.2195 (no unit)
S from end-displacement free energy = 5.2197 (no unit)
S from beta + beta'' = 5.2194 (no unit)
stiffness = 1.0542 eV/nm
stiffness = 168.9 pN
stiffness at 400 K = 2.7917 eV/nm
stiffness at 800 K = 0.6386 eV/nm
pinned segment = 400 columns
pinned length L = 102.4 nm
midpoint rms, continuum = 1.1205 nm
midpoint rms, lattice = 1.1148 nm
lattice change of midpoint variance = -1.027 %
same for a segment 4 times longer = -0.257 %
Neglected effects:
stiffness change, eps shifted by -0.02 eV = -37.6 %
stiffness change, eps shifted by +0.02 eV = +55.7 %
extra cost per further kink unit = 0.05 eV
stiffness change from that cost = +22.0 %
stiffness change at 5 degree tilt = -12.5 %
S with overhangs and islands = 5.2063 (no unit)
stiffness change from them = -0.252 %
same change at q = 0.04: -0.02782 %
same change at q = 0.02: -0.00333 %
distance to neighbouring steps = 10.0 nm
hard walls at +- 19 spacings
midpoint variance change from walls = -0.094 %
elastic repulsion strength A = 0.0010 eV nm
repulsion curvature = 1.200e-06 eV/nm^3
line stiffness of longest mode = 9.922e-04 eV/nm^3
ratio repulsion/line = 0.121 %
ALL CHECKS PASSED
```
